# Does a tiny Newton update prove that a device simulation has converged?: a program that tests the result

```python
"""
Result under test: a tiny Newton update can coexist with a complete failure
of current continuity when an inexact linear solver is stopped by a norm
over equations in unlike units. Physical row scaling cures the failure.

Model: lateral cut through a gated thin-film transistor, electrons only.
p = electrostatic potential / thermal voltage (zero at the source)
s = exp(-electron quasi-Fermi potential / thermal voltage)
n = N0 exp(p) s, electron density; N0 = contact donor density
v = s minus a step profile (1 on the source half, s_drain on the drain half);
    storing v keeps tiny departures from the contact values resolvable.
Poisson rows are in V/m^2, continuity rows in A. SI units inside.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

q, kB, hbar = sc.e, sc.k, sc.hbar
T = 300.0
VT = kB * T / q
mobility = 10e-4
D = mobility * VT
eps_film, eps_ox = 10 * sc.epsilon_0, 3.9 * sc.epsilon_0
t_film, t_ox, width = 30e-9, 100e-9, 10e-6
L_contact, L_channel = 0.2e-6, 1.0e-6
N0, N_channel = 1e24, 1e22
V_gate, V_drain = -0.70, 0.10      # gate zero: flat band at contact doping
lam = np.sqrt(eps_film * t_film * t_ox / eps_ox)
s_drain = np.exp(-V_drain / VT)
eta, update_tol = 1e-3, 1e-10


def make_grid(h):
    cells = round((2 * L_contact + L_channel) / h)
    a, b = round(L_contact / h), round((L_contact + L_channel) / h)
    gate = np.zeros(cells + 1)
    gate[a + 1:b] = 1.0
    gate[[a, b]] = 0.5
    mid = cells // 2
    s_step = np.where(np.arange(cells + 1) < mid, 1.0, s_drain)
    return dict(h=h, x=np.arange(cells + 1) * h, gate=gate, a=a, b=b,
                donors=N0 + (N_channel - N0) * gate, mid=mid,
                s_step=s_step, jump=s_step[:-1] - s_step[1:],
                K=width * t_film * q * D * N0 / h)


def bern_minus(u):
    """B(-u) = u / (1 - exp(-u))"""
    small = np.abs(u) < 1e-12
    w = np.where(small, 1.0, u)
    return np.where(small, 1 + u / 2, w / (-np.expm1(-w)))


def log_slope(u):
    """derivative of log B(-u)"""
    small = np.abs(u) < 1e-3
    w = np.where(small, 1.0, u)
    return np.where(small, 0.5 - u / 12, 1 / w - 1 / np.expm1(w))


def residuals(p, v, g):
    h = g['h']
    n = N0 * np.exp(p) * (g['s_step'] + v)
    poisson = (VT * (p[2:] - 2 * p[1:-1] + p[:-2]) / h**2
               - g['gate'][1:-1] * (VT * p[1:-1] - V_gate) / lam**2
               + q / eps_film * (g['donors'] - n)[1:-1])
    conduct = g['K'] * np.exp(p[:-1]) * bern_minus(np.diff(p))
    current = conduct * (v[:-1] - v[1:] + g['jump'])
    return poisson, np.diff(current), current, conduct


def jacobian(p, v, g):
    h = g['h']
    _, _, I, A = residuals(p, v, g)
    boltz = N0 * np.exp(p[1:-1])
    s = (g['s_step'] + v)[1:-1]
    off = np.full(len(s) - 1, VT / h**2)
    Jpp = (np.diag(-2 * VT / h**2 - g['gate'][1:-1] * VT / lam**2
                   - q / eps_film * boltz * s)
           + np.diag(off, 1) + np.diag(off, -1))
    Jps = np.diag(-q / eps_film * boltz)
    t = log_slope(np.diff(p))
    Jsp = (np.diag(I[1:] * (1 - t[1:]) - I[:-1] * t[:-1])
           + np.diag((I * t)[1:-1], 1)
           + np.diag(-(I * (1 - t))[1:-1], -1))
    Jss = (np.diag(A[1:] + A[:-1]) - np.diag(A[1:-1], 1)
           - np.diag(A[1:-1], -1))
    return Jpp, Jps, Jsp, Jss


def inexact_update(p, v, g, scaled):
    """Alternating block solves, stopped by one norm over all rows."""
    P, C, _, A = residuals(p, v, g)
    Jpp, Jps, Jsp, Jss = jacobian(p, v, g)
    wp, wc = 1.0, 1.0
    if scaled:
        wp = g['h']**2 / VT
        wc = np.sum(1 / A) / (1 - s_drain)   # 1 / series-current estimate
    dp, dv = np.zeros_like(P), np.zeros_like(C)

    def misfit():
        return np.hypot(np.linalg.norm(wp * (P + Jpp @ dp + Jps @ dv)),
                        np.linalg.norm(wc * (C + Jsp @ dp + Jss @ dv)))

    target = eta * misfit()
    for _ in range(10):
        dp = np.linalg.solve(Jpp, -P - Jps @ dv)
        if misfit() <= target:
            break
        dv = np.linalg.solve(Jss, -C - Jsp @ dp)
        if misfit() <= target:
            break
    return dp, dv


def newton(p, v, g, scaled, forced=0):
    """Stops on the update alone; forced sets a fixed number of steps."""
    p, v, history = p.copy(), v.copy(), []
    for _ in range(forced or 60):
        dp, dv = inexact_update(p, v, g, scaled)
        p[1:-1] += dp
        v[1:-1] += dv
        history.append(max(np.abs(dp).max(), np.abs(dv).max()))
        if not forced and history[-1] < update_tol:
            break
    return p, v, history


def exact_update(p, v, g, equilibrate):
    P, C, _, _ = residuals(p, v, g)
    Jpp, Jps, Jsp, Jss = jacobian(p, v, g)
    J, F = np.block([[Jpp, Jps], [Jsp, Jss]]), np.r_[P, C]
    if equilibrate:
        size = np.abs(J).max(axis=1)
        J, F = J / size[:, None], F / size
    return np.linalg.solve(J, -F)


def spread(I):
    return (I.max() - I.min()) / np.abs(I).max()


def start(g):
    plateau = (V_gate + q * N_channel * lam**2 / eps_film) / VT
    p = np.where(g['gate'] > 0, plateau, 0.0)
    p[g['b'] + 1:] = V_drain / VT
    return p, np.zeros_like(p)


# Run with mixed-unit rows, then continue from the state it accepts.
g = make_grid(5e-9)
h, mid = g['h'], g['mid']
p_start, v_start = start(g)
P0, C0, _, _ = residuals(p_start, v_start, g)
p_bad, v_bad, hist_bad = newton(p_start, v_start, g, scaled=False)
P1, C1, I_bad, _ = residuals(p_bad, v_bad, g)
raw_start = np.hypot(np.linalg.norm(P0), np.linalg.norm(C0))
raw_end = np.hypot(np.linalg.norm(P1), np.linalg.norm(C1))
assert hist_bad[-1] < update_tol
assert raw_end / raw_start < 1e-10
assert spread(I_bad) > 0.99
assert I_bad[0] == 0 and I_bad[-1] == 0 and I_bad[mid - 1] > 0

p_more, v_more, hist_more = newton(p_bad, v_bad, g, False, forced=5)
I_more = residuals(p_more, v_more, g)[2]
assert max(hist_more) < update_tol and spread(I_more) > 0.99

p_ok, v_ok, hist_ok = newton(p_bad, v_bad, g, scaled=True)
P2, C2, I_ok, _ = residuals(p_ok, v_ok, g)
I_true = I_ok.mean()
assert hist_ok[0] > 0.1 and hist_ok[-1] < update_tol
assert spread(I_ok) < 1e-6
assert np.abs(P2).max() * h**2 / VT < 1e-9

# Exact Newton step: unaffected by row scaling, large at the false solution.
d_raw = exact_update(p_bad, v_bad, g, False)
d_equil = exact_update(p_bad, v_bad, g, True)
row_difference = np.abs(d_raw - d_equil).max()
d_ok = exact_update(p_ok, v_ok, g, True)
assert row_difference < 1e-6
assert np.abs(d_equil).max() > 0.1 and np.abs(d_ok).max() < 1e-7

# Jacobian blocks against central differences of the residuals.
rng = np.random.default_rng(4)
direction = np.zeros_like(p_ok)
direction[1:-1] = rng.normal(size=len(p_ok) - 2)
step, jac_error = 1e-4, 0.0
blocks = jacobian(p_ok, v_ok, g)
for var in (0, 1):
    dp, dv = (direction, 0) if var == 0 else (0, direction)
    plus = residuals(p_ok + step * dp, v_ok + step * dv, g)
    minus = residuals(p_ok - step * dp, v_ok - step * dv, g)
    for row in (0, 1):
        numeric = (plus[row] - minus[row]) / (2 * step)
        formula = blocks[2 * row + var] @ direction[1:-1]
        err = np.linalg.norm(numeric - formula) / np.linalg.norm(formula)
        jac_error = max(jac_error, err)
assert jac_error < 1e-6

# Current and effective length from continuous quadrature.
xf = np.linspace(0, g['x'][-1], 28001)
pf = CubicSpline(g['x'], p_ok)(xf)
barrier_integral = np.trapezoid(np.exp(-pf), xf) if hasattr(
    np, 'trapezoid') else np.trapz(np.exp(-pf), xf)
I_quad = width * t_film * q * D * N0 * (1 - s_drain) / barrier_integral
L_eff = np.exp(p_ok[mid]) * barrier_integral
face_ratio = I_bad[mid - 1] / I_true
assert abs(I_quad / I_true - 1) < 5e-3
assert abs(face_ratio / (L_eff / h) - 1) < 0.01

# Density error, tiny relative to the contacts, at one channel node.
n_ok = N0 * np.exp(p_ok) * (g['s_step'] + v_ok)


def density_current(n):
    u = np.diff(p_ok)
    return g['K'] / N0 * (n[:-1] * bern_minus(u) - n[1:] * bern_minus(-u))


rel_density_error = 1e-12
n_wrong = n_ok.copy()
n_wrong[mid] += rel_density_error * N0
I_wrong = density_current(n_wrong)
jump_direct = (I_wrong[mid] - I_wrong[mid - 1]) / I_true
n_mid = N0 * np.exp(p_ok[mid])
amplification = 2 * (N0 / n_mid) * (L_eff / h) / (1 - s_drain)
assert abs(jump_direct / (amplification * rel_density_error) - 1) < 0.01
density_floor = spread(density_current(n_ok))
assert density_floor > 10 * spread(I_ok)

# Grid error from an independent solution with half the spacing.
g2 = make_grid(h / 2)
p2, v2, _ = newton(*start(g2), g2, scaled=False)
p2, v2, _ = newton(p2, v2, g2, scaled=True)
I_fine = residuals(p2, v2, g2)[2]
grid_change = abs(I_fine.mean() / I_true - 1)
assert spread(I_fine) < 1e-6 and grid_change < 0.01

# Sizes of neglected effects, using rough material values.
mass = 0.34 * sc.m_e
Nc = 2 * (mass * kB * T / (2 * np.pi * hbar**2))**1.5
degeneracy = VT * N0 / (np.sqrt(8) * Nc)
tail_g, tail_E = 1e26, 0.015        # m^-3 eV^-1 and eV


def tail_density(EF):
    return quad(lambda E: tail_g * np.exp(E / tail_E)
                / (1 + np.exp((E - EF) / VT)), -0.5, 0,
                points=[-0.1, -0.03], limit=200)[0]


EF = brentq(lambda E: Nc * np.exp(E / VT) + tail_density(E) - N0, -0.4, 0.1)
free_fraction = Nc * np.exp(EF / VT) / N0
deep_charge = 1e22
deep_shift = q * deep_charge * lam**2 / eps_film
barrier = -VT * p_ok[mid]
hot_factor = np.exp(q * barrier / kB * (1 / T - 1 / (T + 10)))
peak_field = VT * np.abs(np.diff(p_ok)).max() / h
kappa = np.sqrt(2 * mass * q * VT * np.maximum(-p_ok, 0)) / hbar
wkb = 2 * np.sum(kappa) * h
oxide_resistivity = 1e13
gate_leak = abs(V_gate) / t_ox * width * L_channel / oxide_resistivity
central = np.abs(g['x'] - g['x'][mid]) <= L_channel / 4
electrons = width * t_film * h * n_ok[central].sum()


def show(label, value, unit=''):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Temperature", T, "K")
show("Thermal voltage", VT * 1e3, "mV")
show("Mobility", mobility * 1e4, "cm2/Vs")
show("Film relative permittivity", eps_film / sc.epsilon_0)
show("Oxide relative permittivity", eps_ox / sc.epsilon_0)
show("Film thickness", t_film * 1e9, "nm")
show("Oxide thickness", t_ox * 1e9, "nm")
show("Channel length", L_channel * 1e9, "nm")
show("Each contact length", L_contact * 1e9, "nm")
show("Width", width * 1e9, "nm")
show("Contact donors", N0 / 1e6, "cm^-3")
show("Channel donors", N_channel / 1e6, "cm^-3")
show("Gate potential from flat band at contact doping", V_gate, "V")
show("Drain voltage", V_drain, "V")
show("Drain value of s", s_drain)
show("Gate screening length", lam * 1e9, "nm")
show("Grid spacing", h * 1e9, "nm")
show("Linear-solver factor eta", eta)
show("Update tolerance", update_tol)
print("Raw run, last 4 updates:", *[f"{d:.1e}" for d in hist_bad[-4:]])
show("Raw run, iterations", len(hist_bad))
show("Raw total residual, end/start", raw_end / raw_start)
show("Raw end Poisson norm", np.linalg.norm(P1), "V/m^2")
show("Raw end continuity norm", np.linalg.norm(C1), "A")
show("Raw source current", I_bad[0], "A")
show("Raw drain current", I_bad[-1], "A")
show("Raw mid-channel current", I_bad[mid - 1], "A")
show("Raw relative current spread", spread(I_bad))
show("Largest update in 5 more raw steps", max(hist_more))
show("Exact update at raw end", np.abs(d_equil).max())
show("Exact-step change by row scaling", row_difference)
print("Scaled run updates:", *[f"{d:.1e}" for d in hist_ok])
show("Scaled run drain current", I_ok[-1], "A")
show("Scaled relative current spread", spread(I_ok))
show("Current by quadrature", I_quad, "A")
show("Exact update at scaled end", np.abs(d_ok).max())
show("Effective barrier length", L_eff * 1e9, "nm")
show("False mid current / true current", face_ratio)
show("Effective length / spacing", L_eff / h)
show("Mid-channel barrier", barrier, "eV")
show("Reference density n_mid", n_mid / 1e6, "cm^-3")
show("Density error / contact density", rel_density_error)
show("Resulting current jump / current", jump_direct)
show("Density-error amplification", amplification)
show("Density error for 1% jump", 0.01 / amplification)
show("Rounding spread, density form", density_floor)
show("Current change at half spacing", 100 * grid_change, "%")
show("Largest Jacobian test error", jac_error)
show("Neglected contact degeneracy shift", degeneracy * 1e3, "meV")
show("Free fraction with rough tail", free_fraction)
show("Shift by 1e16 cm^-3 deep charge", deep_shift, "V")
show("Long-channel current factor of that shift", np.exp(deep_shift / VT))
show("Barrier factor for +10 K", hot_factor)
show("Peak lateral field on this grid", peak_field / 1e8, "MV/cm")
show("Direct tunnelling exponent", wkb)
show("Rough upper bound on gate leakage", gate_leak, "A")
show("Mean electrons, central half channel", electrons)
print("all assertions hold")
```

Printed output:

```
Temperature: 300 K
Thermal voltage: 25.85 mV
Mobility: 10 cm2/Vs
Film relative permittivity: 10
Oxide relative permittivity: 3.9
Film thickness: 30 nm
Oxide thickness: 100 nm
Channel length: 1000 nm
Each contact length: 200 nm
Width: 1e+04 nm
Contact donors: 1e+18 cm^-3
Channel donors: 1e+16 cm^-3
Gate potential from flat band at contact doping: -0.7 V
Drain voltage: 0.1 V
Drain value of s: 0.0209
Gate screening length: 87.71 nm
Grid spacing: 5 nm
Linear-solver factor eta: 0.001
Update tolerance: 1e-10
Raw run, last 4 updates: 1.5e-02 5.6e-05 7.8e-10 1.1e-14
Raw run, iterations: 7
Raw total residual, end/start: 6.841e-16
Raw end Poisson norm: 34.16 V/m^2
Raw end continuity norm: 1.511e-13 A
Raw source current: 0 A
Raw drain current: 0 A
Raw mid-channel current: 1.068e-13 A
Raw relative current spread: 1
Largest update in 5 more raw steps: 4.644e-14
Exact update at raw end: 0.4958
Exact-step change by row scaling: 4.33e-15
Scaled run updates: 5.0e-01 4.1e-08 2.4e-14
Scaled run drain current: 1.281e-15 A
Scaled relative current spread: 1.309e-14
Current by quadrature: 1.281e-15 A
Exact update at scaled end: 1.842e-14
Effective barrier length: 417.3 nm
False mid current / true current: 83.43
Effective length / spacing: 83.46
Mid-channel barrier: 0.557 eV
Reference density n_mid: 4.392e+08 cm^-3
Density error / contact density: 1e-12
Resulting current jump / current: 0.3881
Density-error amplification: 3.881e+11
Density error for 1% jump: 2.576e-14
Rounding spread, density form: 0.0001823
Current change at half spacing: 0.1222 %
Largest Jacobian test error: 3.586e-09
Neglected contact degeneracy shift: 1.837 meV
Free fraction with rough tail: 0.6847
Shift by 1e16 cm^-3 deep charge: 0.1392 V
Long-channel current factor of that shift: 217.9
Barrier factor for +10 K: 2.004
Peak lateral field on this grid: 0.0751 MV/cm
Direct tunnelling exponent: 3989
Rough upper bound on gate leakage: 7e-18 A
Mean electrons, central half channel: 4.581e-05
all assertions hold
```
